\section*{Spilling of plane-wave Bloch states from nonorthogonal atomic orbitals}

\section{A missing fraction that comes out negative}

In a model crystal with two atoms per cell, the five lowest Bloch bands are compared with atomic $s$ and $p$ orbitals. If the squared overlaps with the Bloch sums of all eight normalized orbitals are added and the sum is subtracted from one, the average ``missing fraction'' is $-0.359$. A missing fraction cannot be negative. With the inverse of the orbital overlap matrix included, the same states and orbitals give $0.035$.

The difference matters when $p$ bonding is read from a plane-wave calculation, as for chalcogenides used in phase-change memory. Orbital shares mean little until one knows how much of each state the orbitals can represent. Two orbitals are enough to show the point.

\section{Two orbitals by hand}

Let $\phi_1,\phi_2$ be normalized real orbitals with overlap $s=\langle\phi_1|\phi_2\rangle$, $0<s<1$. Since $\|\phi_1+\phi_2\|^2=2+2s$, their normalized bonding combination is
\begin{equation}
\chi=\frac{\phi_1+\phi_2}{\sqrt{2(1+s)}} .
\end{equation}
It lies in the span of the two orbitals, so nothing is missing. Its overlap with either orbital is
\begin{equation}
b_1=b_2=\frac{1+s}{\sqrt{2(1+s)}}=\sqrt{\frac{1+s}{2}} .
\end{equation}
Adding squares gives $b_1^2+b_2^2=1+s$, and hence a false missing fraction $-s$. The part shared by the two orbitals has been counted twice.

The overlap matrix and its inverse are
\begin{equation}
S=\begin{pmatrix}1&s\\s&1\end{pmatrix},\qquad
S^{-1}=\frac{1}{1-s^2}\begin{pmatrix}1&-s\\-s&1\end{pmatrix}.
\end{equation}
Because $b_1=b_2$, each component of $S^{-1}b$ is $b_1(1-s)/(1-s^2)=b_1/(1+s)$. Therefore
\begin{equation}
b^{T}S^{-1}b=\frac{2b_1^2}{1+s}=1 ,
\end{equation}
and the missing fraction is zero, as it should be.

Now add a normalized part $\zeta$ orthogonal to both orbitals: $\psi=\cos\theta\,\chi+\sin\theta\,\zeta$. The overlaps are multiplied by $\cos\theta$, so the correct missing fraction is $1-\cos^2\theta=\sin^2\theta$. The uncorrected one is $1-(1+s)\cos^2\theta$. It vanishes at $\cos^2\theta=1/(1+s)$, where the state is not in the span. Without $S^{-1}$, a zero is therefore no evidence of completeness.

If instead $\phi_2$ is removed and $\psi=\chi$, the missing fraction is $1-b_1^2=(1-s)/2$. It becomes small as $s\to1$, because the two orbitals then become nearly the same function.

\section{The projector in a crystal}

Let $\mathbf R$ be the lattice vectors, $\mathbf G$ the reciprocal lattice vectors and $\Omega$ the cell volume. An orbital $\phi_\mu$ centred at $\boldsymbol\tau_\mu$ gives the Bloch sum
\begin{equation}
\Phi_{\mu\mathbf k}(\mathbf r)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}
\phi_\mu(\mathbf r-\mathbf R-\boldsymbol\tau_\mu).
\end{equation}
The plane waves $e^{i\mathbf q\cdot\mathbf r}/\sqrt\Omega$, with $\mathbf q=\mathbf k+\mathbf G$, are orthonormal over one cell. In the overlap integral put $\mathbf r=\mathbf u+\mathbf R$. The lattice phases combine to $e^{-i\mathbf G\cdot\mathbf R}=1$, and the sum of cell integrals becomes one integral over all space. Shifting the origin to $\boldsymbol\tau_\mu$ gives
\begin{equation}
A_{\mathbf G\mu}=\frac{e^{-i\mathbf q\cdot\boldsymbol\tau_\mu}}{\sqrt\Omega}
\int e^{-i\mathbf q\cdot\mathbf r}\phi_\mu(\mathbf r)\,d^3r .
\end{equation}
For a Gaussian $p$ function the integral follows by differentiating the transform of the $s$ Gaussian:
\begin{align}
\int x_j e^{-\alpha r^2}e^{-i\mathbf q\cdot\mathbf r}d^3r
&=i\frac{\partial}{\partial q_j}\left[\left(\frac{\pi}{\alpha}\right)^{3/2}e^{-q^2/4\alpha}\right]\nonumber\\
&=-\frac{iq_j}{2\alpha}\left(\frac{\pi}{\alpha}\right)^{3/2}e^{-q^2/4\alpha}.
\end{align}

At fixed $\mathbf k$, let $\psi$ be the normalized column of plane-wave coefficients of one Bloch state. Define $S=A^\dagger A$ and $b=A^\dagger\psi$. If the Bloch sums are linearly independent, $S$ is positive definite. The squared error of an approximation $Ac$ is, after completing the square,
\begin{align}
\|\psi-Ac\|^2&=1-c^\dagger b-b^\dagger c+c^\dagger Sc\nonumber\\
&=1-b^\dagger S^{-1}b\nonumber\\
&\quad+(c-S^{-1}b)^\dagger S(c-S^{-1}b).
\label{square}
\end{align}
The last term is nonnegative and vanishes at $c=S^{-1}b$. The best approximation is thus $P\psi$ with
\begin{equation}
P=AS^{-1}A^\dagger .
\end{equation}
This matrix is Hermitian, and $P^2=AS^{-1}(A^\dagger A)S^{-1}A^\dagger=P$, so it is an orthogonal projector.

If the orbitals are linearly dependent, some $z\neq0$ has $Sz=0$. Then $\|Az\|^2=z^\dagger Sz=0$, so $Az=0$ and also $z^\dagger b=(Az)^\dagger\psi=0$. Such directions carry nothing and can be dropped, which is what the pseudoinverse does. Dropping a small but nonzero eigenvalue is different: it removes a real direction from the span.

\section{When the spilling vanishes}

For $N$ selected orthonormal bands at $N_k$ equally weighted wavevectors, the spilling parameter is
\begin{equation}
\eta=\frac{1}{N_kN}\sum_{\mathbf k,n}
\langle\psi_{n\mathbf k}|1-P_{\mathbf k}|\psi_{n\mathbf k}\rangle .
\end{equation}
Since $1-P$ is also an orthogonal projector, each term equals $\|(1-P_{\mathbf k})\psi_{n\mathbf k}\|^2$ and lies between zero and one. A sum of nonnegative terms is zero only if each term is zero, which means $\psi_{n\mathbf k}=P_{\mathbf k}\psi_{n\mathbf k}$. Conversely, a state in the span is unchanged by $P_{\mathbf k}$ and contributes zero. Hence $\eta=0$ if and only if every selected state at every sampled wavevector lies in the local span.

``Complete'' here refers to the selected bands and the sampled mesh. It does not mean completeness for higher bands, nor does it settle what happens between mesh points.

Two consequences help in reading numbers. First, adding an orbital enlarges the set over which the error in Eq.~(\ref{square}) is minimized, so $\eta$ cannot rise. Second, let $\Pi=\sum_n|\psi_n\rangle\langle\psi_n|$ at one $\mathbf k$. With $M$ orbitals per cell,
\begin{equation}
\sum_n\langle\psi_n|P|\psi_n\rangle=\mathrm{Tr}(P\Pi P)
\leq\mathrm{Tr}\,P\leq M,
\end{equation}
because $\Pi\leq1$. Thus $\eta\geq1-M/N$ when $M<N$. Having $M\geq N$ removes this bound but does not guarantee a small spilling.

The negative value in the opening can now be traced. Let $Su_j=s_ju_j$ and $e_j=Au_j/\sqrt{s_j}$; these $e_j$ are orthonormal. Then
\begin{align}
b^\dagger S^{-1}b&=\sum_j|\langle e_j|\psi\rangle|^2,\\
b^\dagger b&=\sum_j s_j|\langle e_j|\psi\rangle|^2 .
\end{align}
Omitting the inverse weights each direction by $s_j$. In-phase combinations of overlapping orbitals have $s_j>1$ and are overcounted.

\section{A distorted crystal with $p$ bonding}

The example has the geometry of a Peierls-distorted simple cubic lattice: each atom has three short and three long bonds. The lattice vectors are $d(0,1,1)$, $d(1,0,1)$ and $d(1,1,0)$, with $d=0.28$ nm. The atoms sit at the origin and at $(d+\delta)(1,1,1)$, with $\delta=0.03$ nm. The bond lengths are
\begin{equation}
\sqrt{(d\mp\delta)^2+2\delta^2}=0.254\ \text{and}\ 0.313\ \mathrm{nm}.
\end{equation}
Each atom contributes a well $-V_0e^{-r^2/w^2}$ with $V_0=35$ eV and $w=0.16$ nm. The Fourier transform of a Gaussian gives the Hamiltonian
\begin{align}
H_{\mathbf G\mathbf G'}&=\frac{\hbar^2|\mathbf k+\mathbf G|^2}{2m}\delta_{\mathbf G\mathbf G'}
+V(\mathbf G-\mathbf G'),\\
V(\mathbf K)&=-\frac{V_0(\pi w^2)^{3/2}}{\Omega}e^{-K^2w^2/4}
\sum_{\boldsymbol\tau}e^{-i\mathbf K\cdot\boldsymbol\tau}.
\end{align}
It is diagonalized with kinetic energies up to 150 eV at 27 wavevectors. Their reduced coordinates are $(n_i+o_i)/3$, with $n_i=0,1,2$ and offsets $o=(0.21,0.37,0.44)$, which avoid symmetry points.

The orbitals are the lowest $s$ and $p$ states of one isolated well, found variationally with seven Gaussians of exponents $15\times1.7^j$ nm$^{-2}$, $j=0,\ldots,6$. Their energies are $-16.3$ and $-6.1$ eV. The five lowest bands would hold the ten valence electrons of two group-15 atoms. Their spilling is as follows.

\begin{center}
\begin{tabular}{lcc}
Local basis & Orbitals per cell & $\eta$\\
$s$ & 2 & 0.615\\
$p$ & 6 & 0.297\\
$s+p$ & 8 & 0.0346\\
$s+p+d$ & 18 & 0.0035\\
$s+p+d$ and diffuse $s,p$ & 26 & 0.0005
\end{tabular}
\end{center}

The $d$ functions are single Gaussians of exponent 60 nm$^{-2}$, and the diffuse functions have exponent 30 nm$^{-2}$. The $s$ result lies just above its bound $1-2/5=0.6$. The $p$ basis has more functions than there are bands and still misses about 30\%. No basis in the table is complete, although the last comes close. On an $8\times8\times8$ mesh with the same offsets, the five values become 0.616, 0.291, 0.0351, 0.0038 and 0.0006.

For the $s+p$ basis the eigenvalues of $S$ on the 27-point mesh lie between 0.18 and 2.90, so the inverse is well conditioned. The captured weight is $1-0.0346=0.965$, whereas the uncorrected sum is $1+0.359=1.359$. Their ratio, 1.41, is the average of $s_j$ weighted by the captured parts of the states. The occupied bands favour the overcounted combinations. The Bloch sums here are built from normalized orbitals but are not normalized again at each wavevector; doing so changes the false missing fraction only from $-0.359$ to $-0.347$.

\section{How much is $p$ character?}

Write the captured weight as $b^\dagger S^{-1}b=\|S^{-1/2}b\|^2$. The squared components of $S^{-1/2}b$ are the L\"owdin shares, and they add to one minus the spilling. For bands 3--5 they average 0.818 for $p$ and 0.130 for $s$. The spilling of these bands is therefore $1-0.818-0.130=0.052$. For bands 1--2 the shares are 0.338 for $p$ and 0.654 for $s$, leaving 0.009 when the unrounded shares are subtracted. The average over all five is
\begin{equation}
\frac{2(0.009)+3(0.052)}{5}=0.035,
\end{equation}
in agreement with the table.

With $p$ orbitals alone, bands 3--5 spill 0.233 on the 27-point mesh (0.226 on an $8\times8\times8$ mesh). Adding $s$ orbitals lowers this to 0.052, so the upper valence bands are mainly, but not purely, $p$-like. The reduction of 0.181 differs from the $s$ share of 0.130 because $s$ and $p$ functions on different atoms overlap. The L\"owdin functions labelled $p$ therefore contain some $s$, and their share of 0.818 exceeds the 0.767 that the $p$ orbitals alone can capture. The shares depend on the chosen basis; the projector depends only on its span.

Averages also hide individual states. On the 27-point mesh, the largest spilling of one state in the $s+p$ basis is 0.145, about four times the mean. Other wavevectors can be far worse: a $5\times5\times5$ mesh with the same offsets contains a state that spills 0.56, although the mean hardly changes.

\section{Approaching a complete span}

To see the zero reached, choose five trial functions per cell, as many as there are selected bands. Two are the atomic $s$ orbitals. The other three combine $p$ Bloch sums on the two atoms. With the lattice vectors $\mathbf R_i=-d(1,1,1)-d\,\hat{\mathbf x}_i$, they are
\begin{equation}
p_i^{(1)}-e^{i\mathbf k\cdot\mathbf R_i}p_i^{(2)},
\end{equation}
for $i=1,2,3$. Shifting the summation index in the Bloch sum shows that an orbital of atom 2 placed in cell $\mathbf L$ enters with the factor $e^{-i\mathbf k\cdot\mathbf L}$. These functions therefore pair atom 1 with atom 2 in the cell $-\mathbf R_i$, about 1.2 nm away. They are not bond functions, so they test whether zero spilling can be reached from a trial set not fitted to the bonding.

Let the columns of $V$ be the five selected states, and let $T$ contain the trial functions. Split $T=VC+Q$, where $C=V^\dagger T$ and $V^\dagger Q=0$. Scale the outside part by $\varepsilon$. If $C$ is invertible,
\begin{equation}
T_\varepsilon=VC+\varepsilon Q=(V+\varepsilon Y)C,\qquad Y=QC^{-1}.
\end{equation}
The factor $C$ does not alter the span. The functions $V+\varepsilon Y$ have overlap matrix $1+\varepsilon^2Y^\dagger Y$ and overlap with $V$ equal to the identity, so
\begin{equation}
V^\dagger P_\varepsilon V=(1+\varepsilon^2Y^\dagger Y)^{-1}.
\end{equation}
With $x_j$ the eigenvalues of $Y^\dagger Y$, the spilling at this wavevector is
\begin{equation}
\eta_{\mathbf k}(\varepsilon)=\frac1N\sum_j\frac{\varepsilon^2x_j}{1+\varepsilon^2x_j}.
\label{approach}
\end{equation}
For small $\varepsilon^2x_j$ it falls as $\varepsilon^2$. For $\varepsilon\neq0$ it vanishes only if all $x_j=0$, that is, if $Q=0$.

On the 27-point mesh the averages are 0.248 at $\varepsilon=1$, 0.041 at $\varepsilon=0.1$, and zero to rounding error at $\varepsilon=0$; an $8\times8\times8$ mesh changes the first two to 0.243 and 0.039. On 27 points the first drop is a factor of 6.0, far from the factor of 100 of the quadratic regime. Equation~(\ref{approach}) says why. One eigenvalue alone would give the ratio $(100+x)/(1+x)$, which decreases with $x$. An average ratio of 6.0 requires some $x$ of at least
\begin{equation}
\frac{100-6.0}{6.0-1}\approx19 .
\end{equation}
At some wavevector, then, one direction of the trial span lies about 95\% or more outside the selected bands. The bound is weak: the largest $x_j$ on this mesh is a few thousand, so the quadratic regime requires $\varepsilon$ well below 0.02. Even so, scaling away the outside part brings the spilling to zero at all 27 points, because $C$ is invertible there. On an $8\times8\times8$ mesh its smallest singular value falls below 0.001, so invertibility between mesh points is not assured. Since the trial functions pair distant orbitals, these numbers do not show how well short-bond functions would describe the bands.

At $\varepsilon=0$ the five functions span the five bands. Removing one leaves four dimensions inside a five-dimensional space, so $\eta=1-4/5=0.2$. Band 6 is orthogonal to the complete set and spills by 1. Zero spilling for the selected bands thus coexists with total failure for the next one. Transformed back to real space, the projected functions repeat, up to a phase factor, over a 27-cell supercell. Their decay has not been examined, so they demonstrate completeness rather than strong localization.

\section{What the model leaves out}

The parameters lie in the rough regime of grey arsenic, whose short and long bonds are near 0.25 and 0.31 nm. Arsenic is an elemental counterpart of GeTe, which also has five valence electrons per atom on average. The model idealizes the rhombohedral angle to $60^\circ$, against roughly $54^\circ$ in arsenic, and has none of the polarity of GeTe. On the 27-point mesh, the top of band 5 lies 1.07 eV above the bottom of band 6; an $8\times8\times8$ mesh raises this overlap to about 2.0 eV and a $12\times12\times12$ mesh to about 2.3 eV, so these values are lower bounds. A search for the two band extrema gives about 2.34 eV. With Fermi filling, about 0.2 electrons per cell lie above band 5, and the smallest direct gap between bands 5 and 6 shrinks from 0.45 eV on 27 points to about 0.05 eV on the $12\times12\times12$ mesh, so the five bands are not a clearly isolated group. Arsenic is a semimetal, but its band overlap is much smaller, roughly a few tenths of an eV, with only of order 0.01 electrons per cell above band 5. The resemblance is one of geometry; the model is more metallic. The spilling values belong to the model and are not predictions for either material.

Real charge rearranges self-consistently, while these wells are fixed. As a rough measure, making the crystal wells 10\% shallower or deeper, with the orbitals held fixed, changes the $s+p$ spilling from 0.0346 to 0.0404 or 0.0299. If the orbitals are recomputed for the changed wells, the values are 0.0320 and 0.0375 instead. The trend reverses, so the result depends on how the orbitals are matched to the potential, not on the well depth alone. The band overlap matters too. Replacing five filled bands by Fermi occupations $f_{n\mathbf k}$ at 300 K, with the same electron number and weights $f_{n\mathbf k}/\sum f$, gives 0.0392 on the 27-point mesh. This value is not converged: an $8\times8\times8$ mesh gives about 0.044 and a $12\times12\times12$ mesh about 0.043.

Other effects are smaller here. A spin--orbit term $\lambda\,\mathbf L\cdot\mathbf S/\hbar^2$ on each atom's $p$ orbitals, with a rough $\lambda=0.2$ eV, leaves the value at 0.0346. For thermal motion, take one optical oscillator with reduced mass $m_a/2$, where $m_a=75$ atomic mass units, and a rough frequency of 6 THz. Its rms relative displacement per axis at 300 K is
\begin{equation}
u=\sqrt{\frac{\hbar}{m_a\omega}\coth\frac{\hbar\omega}{2k_BT}}=0.0071\ \mathrm{nm}.
\end{equation}
On the 27-point mesh, static displacements of this size along $\pm(1,1,1)$ give 0.0344 and 0.0349. On a $6\times6\times6$ mesh the order of the two values reverses, so only the small size of the shift is meaningful, not its sign. Other modes are not included. For five filled bands, $4\times4\times4$ and $8\times8\times8$ meshes with the same offsets give 0.0348 and 0.0351, and raising the cutoff to 250 eV leaves 0.0346. The sampling error is then smaller than the changes found by varying the potential. With Fermi occupations it is comparable to them: the change from the 27-point to the $8\times8\times8$ mesh is about as large as the effect of the occupations found on 27 points. A mesh that suffices for filled bands may be too coarse for a metal or semimetal.
